# Zero net uptake does not mean zero sticking: verification in Python

```python
"""
Result under test: on a Langmuir surface at adsorption equilibrium the net
uptake is zero, but the capture (sticking) probability per impact is
    s = s0 (1 - theta_eq) = s0 / (1 + s0 flux / (n k_d)) > 0,
and the captured flux s * flux is cancelled by the desorbed flux n k_d theta_eq.

Symbols: s0 capture probability at an empty site; theta filled share of sites;
n sites per area; flux impacts per area and time; k_d desorption rate per atom.
Example: indium vapour over Si(001), rough typical parameters, gas and surface
at one temperature. Areas are in cm^2, times in s, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------------------------------------------------------- inputs
temperature = 900.0            # K
pressure = 2.0e-8              # Torr
binding_energy = 2.8           # eV, rough
attempt_rate = 1.0e13          # 1/s, rough
site_density = 5.0e14          # 1/cm^2, rough
s0 = 0.9                       # rough
mass = 114.818 * const.atomic_mass          # kg, indium atom
saturation_pressure = 3.0e-6   # Torr, liquid indium at 900 K, rough
bulk_diffusivity = 1.0e-20     # cm^2/s, indium in silicon, rough
bulk_solubility = 1.0e18       # 1/cm^3, rough

kT_joule = const.k * temperature
kT = kT_joule / const.e


def impact_flux(p_torr):
    """Impacts per cm^2 and s."""
    p_pascal = p_torr * const.torr
    return p_pascal / np.sqrt(2 * np.pi * mass * kT_joule) * 1e-4


def desorption_rate(energy):
    return attempt_rate * np.exp(-energy / kT)


def langmuir_coverage(flux_value, k_des):
    capture = s0 * flux_value / site_density
    return capture / (capture + k_des)


flux = impact_flux(pressure)
k_d = desorption_rate(binding_energy)
hits_per_site = flux / site_density
capture_rate = s0 * hits_per_site           # per empty site
theta_eq = langmuir_coverage(flux, k_d)
s_eq = s0 / (1 + s0 * flux / (site_density * k_d))
exchange_flux = site_density * k_d * theta_eq
relaxation_rate = capture_rate + k_d

# ------------------------- impact rate from the Maxwell velocity distribution
thermal_speed = np.sqrt(kT_joule / mass)
gas_density = pressure * const.torr / kT_joule
mean_inward, _ = quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)
flux_quadrature = gas_density * thermal_speed * mean_inward * 1e-4
assert abs(flux_quadrature / flux - 1) < 1e-8


# ------------------------- stationary state of a many-site master equation
def master_equation(capture, k_des, sites=30):
    """Mean coverage and capture events per site and s, from all occupations."""
    occupation = np.arange(sites + 1)
    up = (sites - occupation) * capture
    down = occupation * k_des
    generator = np.diag(-(up + down))
    generator += np.diag(up[:-1], -1) + np.diag(down[1:], 1)
    generator /= capture + k_des
    generator[-1, :] = 1.0                  # replaced by normalization
    right_side = np.zeros(sites + 1)
    right_side[-1] = 1.0
    probability = np.linalg.solve(generator, right_side)
    return probability @ occupation / sites, probability @ up / sites


pressure_rows = []
for p in (2e-10, 2e-9, 2e-8, 2e-7):
    f = impact_flux(p)
    coverage, captures = master_equation(s0 * f / site_density, k_d)
    sticking = captures * site_density / f
    assert abs(coverage - langmuir_coverage(f, k_d)) < 1e-9
    assert abs(sticking - s0 / (1 + s0 * f / (site_density * k_d))) < 1e-9
    assert abs(captures / (k_d * coverage) - 1) < 1e-8
    pressure_rows.append((p, coverage, sticking, captures * site_density))
assert all(a[2] > b[2] and a[3] < b[3]
           for a, b in zip(pressure_rows, pressure_rows[1:]))
assert pressure_rows[-1][3] < site_density * k_d

# ------------------------- random simulation of single impacts, clean start
rng = np.random.default_rng(7)
number_of_sites, steps, warm_up = 300, 800_000, 40_000
is_impact = (rng.random(steps) < hits_per_site / (hits_per_site + k_d)).tolist()
would_stick = (rng.random(steps) < s0).tolist()
chosen_site = rng.integers(0, number_of_sites, steps).tolist()
filled = [False] * number_of_sites
impacts = captured = desorbed = 0
for step in range(steps):
    if step == warm_up:
        impacts = captured = desorbed = 0
    site = chosen_site[step]
    if is_impact[step]:
        impacts += 1
        if not filled[site] and would_stick[step]:
            filled[site] = True
            captured += 1
    elif filled[site]:
        filled[site] = False
        desorbed += 1
reflected = impacts - captured
simulated_sticking = captured / impacts
desorbed_share = desorbed / (desorbed + reflected)
# statistical error (one standard deviation) is about 0.2 percent
assert abs(simulated_sticking / s_eq - 1) < 0.015
assert abs(desorbed_share / s_eq - 1) < 0.015

# ------------------------- filling of a clean surface
filling = solve_ivp(
    lambda t, y: [capture_rate * (1 - y[0]) - k_d * y[0]],
    (0, 2000), [0.0], method="DOP853", rtol=1e-11, atol=1e-13,
    dense_output=True)
filling_rows = []
for t in (60.0, 300.0, 1200.0):
    coverage = filling.sol(t)[0]
    slope = (filling.sol(t + 1)[0] - filling.sol(t - 1)[0]) / 2
    net_uptake = slope / hits_per_site
    sticking = s0 * (1 - coverage)
    decay = np.exp(-relaxation_rate * t)
    assert abs(coverage - theta_eq * (1 - decay)) < 1e-7
    assert abs(net_uptake / (s0 * decay) - 1) < 1e-3
    filling_rows.append((t, coverage, sticking, net_uptake))

# ------------------------- gas replaced by tagged atoms at equilibrium
# site states: empty, untagged atom, tagged atom
tag_generator = np.array([[-capture_rate, k_d, k_d],
                          [0.0, -k_d, 0.0],
                          [capture_rate, 0.0, -k_d]])
tag_rows = []
for t in (60.0, 300.0, 1200.0):
    state = expm(tag_generator * t) @ np.array([1 - theta_eq, theta_eq, 0.0])
    assert abs(state[1] + state[2] - theta_eq) < 1e-10
    assert abs(state[2] - theta_eq * (1 - np.exp(-k_d * t))) < 1e-10
    tag_rows.append((t, state[2], state[1] + state[2]))

# ------------------------- neglected effect: mobile precursor
# On every visited site the loosely held atom leaves, may bind if the site is
# empty, or hops on. The probabilities give s0 on an empty surface.
# Every visited site is taken as filled with probability theta, independently
# of earlier visits, even the site that a climbing atom has just vacated.
# For hops between neighbouring lattice sites this is accurate only if the
# leave and bind probabilities are much smaller than the values used here.
leave_probability = 0.02
bind_probability = leave_probability * s0 / (1 - s0)
hop_index = np.arange(2500)


def precursor_sticking(theta):
    bind = bind_probability * (1 - theta)
    return np.sum((1 - leave_probability - bind) ** hop_index * bind)


climb_rate = k_d / (1 - precursor_sticking(0.0))   # bound atom to precursor


def precursor_balance(theta):
    stick = precursor_sticking(theta)
    return hits_per_site * stick - climb_rate * theta * (1 - stick)


theta_precursor = brentq(precursor_balance, 1e-6, 1 - 1e-6, xtol=1e-13)
s_precursor = precursor_sticking(theta_precursor)
assert abs(theta_precursor - theta_eq) < 1e-8
assert abs(s_precursor - s0 * (1 - theta_eq) / (1 - s0 * theta_eq)) < 1e-8


# ------------------------- neglected effect: lateral forces (mean field)
def lateral_coverage(extra_binding):
    """Binding energy grows by extra_binding * theta."""
    return brentq(lambda th: capture_rate * (1 - th)
                  - k_d * th * np.exp(-extra_binding * th / kT), 0, 1)


lateral_energy = 0.1
theta_attract = lateral_coverage(lateral_energy)
theta_repel = lateral_coverage(-lateral_energy)
assert theta_repel < theta_eq < theta_attract < 1

energy_error = 0.1
s_weaker = s0 * (1 - langmuir_coverage(
    flux, desorption_rate(binding_energy - energy_error)))
s_stronger = s0 * (1 - langmuir_coverage(
    flux, desorption_rate(binding_energy + energy_error)))
second_layer_ratio = pressure / saturation_pressure
hour = 3600.0
bulk_loss = 2 * bulk_solubility * np.sqrt(bulk_diffusivity * hour)
bulk_share = bulk_loss / (site_density * theta_eq)
assert second_layer_ratio < 0.02 and bulk_share < 1e-3

# ---------------------------------------------------------------- output
print("INPUTS (indium on Si(001), rough typical values)")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"pressure = {pressure:.1e} Torr")
print(f"binding energy = {binding_energy:.2f} eV")
print(f"attempt rate = {attempt_rate:.1e} 1/s")
print(f"site density = {site_density:.1e} 1/cm^2")
print(f"capture probability at an empty site s0 = {s0:.2f}")
print(f"atomic mass = {mass / const.atomic_mass:.3f} u")
print("EQUILIBRIUM")
print(f"impact flux = {flux:.3e} 1/(cm^2 s)")
print(f"impacts per site = {hits_per_site:.3e} 1/s")
print(f"capture rate per empty site a = {capture_rate:.3e} 1/s")
print(f"desorption rate k_d = {k_d:.3e} 1/s")
print(f"mean residence time = {1 / k_d:.0f} s")
print(f"coverage = {theta_eq:.4f}")
print(f"sticking probability per impact = {s_eq:.4f}")
print(f"captured flux = {s_eq * flux:.3e} 1/(cm^2 s)")
print(f"desorbed flux = {exchange_flux:.3e} 1/(cm^2 s)")
print(f"exchange flux = {exchange_flux * 1e-14 * 60:.3f} 1/(nm^2 min)")
print(f"ceiling of exchange flux n k_d = {site_density * k_d:.3e} 1/(cm^2 s)")
print("SIMULATION OF SINGLE IMPACTS")
print(f"sites = {number_of_sites}, impacts = {impacts}")
print(f"captured = {captured}, desorbed = {desorbed}")
print(f"captured share of impacts = {simulated_sticking:.4f}")
print(f"net uptake per impact = {(captured - desorbed) / impacts:.1e}")
print(f"desorbed share of departing atoms = {desorbed_share:.4f}")
print("FILLING A CLEAN SURFACE")
print(f"relaxation time = {1 / relaxation_rate:.0f} s")
for t, c, s, g in filling_rows:
    print(f"t = {t:.0f} s: coverage {c:.4f}, sticking {s:.4f}, net {g:.5f}")
print("TAGGED GAS ADMITTED AT EQUILIBRIUM")
print(f"half of the adsorbed atoms replaced after {np.log(2) / k_d:.0f} s")
for t, tagged, total in tag_rows:
    print(f"t = {t:.0f} s: tagged coverage {tagged:.4f}, total {total:.4f}")
print("EQUILIBRIUM AT OTHER PRESSURES")
for p, c, s, j in pressure_rows:
    print(f"{p:.0e} Torr: coverage {c:.4f}, sticking {s:.4f}, "
          f"exchange {j:.3e} 1/(cm^2 s)")
print("NEGLECTED EFFECTS")
print(f"mobile precursor: coverage {theta_precursor:.4f}, "
      f"sticking {s_precursor:.4f}")
print(f"lateral attraction {lateral_energy:.1f} eV: coverage "
      f"{theta_attract:.4f}, sticking {s0 * (1 - theta_attract):.4f}")
print(f"lateral repulsion {lateral_energy:.1f} eV: coverage "
      f"{theta_repel:.4f}, sticking {s0 * (1 - theta_repel):.4f}")
print(f"binding energy {binding_energy - energy_error:.1f} eV: "
      f"sticking {s_weaker:.4f}")
print(f"binding energy {binding_energy + energy_error:.1f} eV: "
      f"sticking {s_stronger:.4f}")
print(f"rough saturation pressure = {saturation_pressure:.0e} Torr")
print(f"second-layer to first-layer ratio = {second_layer_ratio:.4f}")
print(f"rough bulk diffusivity = {bulk_diffusivity:.0e} cm^2/s, "
      f"solubility = {bulk_solubility:.0e} 1/cm^3")
print(f"dissolved in {hour:.0f} s, upper estimate = {bulk_loss:.1e} 1/cm^2")
print(f"dissolved share of the adsorbed amount = {bulk_share:.1e}")
print("every check passed")
```

Running it gives:

```
INPUTS (indium on Si(001), rough typical values)
temperature = 900 K, kT = 0.07756 eV
pressure = 2.0e-08 Torr
binding energy = 2.80 eV
attempt rate = 1.0e+13 1/s
site density = 5.0e+14 1/cm^2
capture probability at an empty site s0 = 0.90
atomic mass = 114.818 u
EQUILIBRIUM
impact flux = 2.185e+12 1/(cm^2 s)
impacts per site = 4.371e-03 1/s
capture rate per empty site a = 3.934e-03 1/s
desorption rate k_d = 2.093e-03 1/s
mean residence time = 478 s
coverage = 0.6528
sticking probability per impact = 0.3125
captured flux = 6.830e+11 1/(cm^2 s)
desorbed flux = 6.830e+11 1/(cm^2 s)
exchange flux = 0.410 1/(nm^2 min)
ceiling of exchange flux n k_d = 1.046e+12 1/(cm^2 s)
SIMULATION OF SINGLE IMPACTS
sites = 300, impacts = 514273
captured = 160424, desorbed = 160415
captured share of impacts = 0.3119
net uptake per impact = 1.8e-05
desorbed share of departing atoms = 0.3119
FILLING A CLEAN SURFACE
relaxation time = 166 s
t = 60 s: coverage 0.1981, sticking 0.7217, net 0.62691
t = 300 s: coverage 0.5457, sticking 0.4089, net 0.14759
t = 1200 s: coverage 0.6523, sticking 0.3129, net 0.00065
TAGGED GAS ADMITTED AT EQUILIBRIUM
half of the adsorbed atoms replaced after 331 s
t = 60 s: tagged coverage 0.0770, total 0.6528
t = 300 s: tagged coverage 0.3043, total 0.6528
t = 1200 s: tagged coverage 0.5998, total 0.6528
EQUILIBRIUM AT OTHER PRESSURES
2e-10 Torr: coverage 0.0185, sticking 0.8834, exchange 1.931e+10 1/(cm^2 s)
2e-09 Torr: coverage 0.1582, sticking 0.7576, exchange 1.656e+11 1/(cm^2 s)
2e-08 Torr: coverage 0.6528, sticking 0.3125, exchange 6.830e+11 1/(cm^2 s)
2e-07 Torr: coverage 0.9495, sticking 0.0455, exchange 9.935e+11 1/(cm^2 s)
NEGLECTED EFFECTS
mobile precursor: coverage 0.6528, sticking 0.7576
lateral attraction 0.1 eV: coverage 0.8489, sticking 0.1360
lateral repulsion 0.1 eV: coverage 0.4975, sticking 0.4523
binding energy 2.7 eV: sticking 0.5930
binding energy 2.9 eV: sticking 0.1150
rough saturation pressure = 3e-06 Torr
second-layer to first-layer ratio = 0.0067
rough bulk diffusivity = 1e-20 cm^2/s, solubility = 1e+18 1/cm^3
dissolved in 3600 s, upper estimate = 1.2e+10 1/cm^2
dissolved share of the adsorbed amount = 3.7e-05
every check passed
```
